# Why concerted proton-electron transfer can beat stepwise transfer at an electrode: verification in Python

```python
"""
Concerted versus stepwise proton-electron transfer at a metal electrode.

Reaction: AH...B -> A(radical)...HB(+) + electron in the metal.
Result under test: the concerted path wins when
    <S^2> F(lam_C, 0) > F(lam_E, G_E) + F(lam_E, G_P)   at zero overpotential,
where F(lam, dG) is the thermally summed electron-transfer factor (rate divided
by Gamma/hbar), G_E and G_P are the free energies of the intermediates reached
by electron-first and proton-first transfer, lam_E and lam_C are reorganisation
energies of the electron-only and the concerted step, and <S^2> is the squared
proton overlap averaged over the donor-acceptor distance.
The right-hand side is a ceiling: it holds for proton steps of any speed.
Energies in eV, lengths in nm, overpotential eta in V (anodic positive).
"""
import numpy as np
from scipy import constants as sc
from scipy.special import erf, expit, gammaln
from scipy.optimize import brentq, minimize_scalar
from scipy.linalg import eigh, eigh_tridiagonal

KB = sc.k / sc.e
HBAR = sc.hbar / sc.e
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9       # eV nm
M_H = sc.m_p
M_D = sc.physical_constants["deuteron mass"][0]

BASE = dict(T=298.15, height=0.60, a_hole=0.35, a_proton=0.20, x_proton=0.35,
            d0=0.040, d_charge=None, eps_opt=1.8, eps_stat=78.0, hw_H=0.35,
            k_R=80.0, s2_factor=1.0, mass=M_H, G_E=0.40, G_P=0.30,
            lam_in=0.0, eta=0.0)
GAMMA = 1.0e-4          # golden-rule level width 2 pi V^2 rho, eV
ENERGY = np.linspace(-6.0, 6.0, 12001)
STEP = ENERGY[1] - ENERGY[0]


def electron_factor(lam, dG, kT):
    """Oxidation factor: sum over empty metal levels."""
    gauss = np.exp(-(lam + dG + ENERGY)**2 / (4 * lam * kT))
    return np.sum(expit(ENERGY / kT) * gauss) * STEP / np.sqrt(4*np.pi*lam*kT)


def reverse_factor(lam, dG, kT):
    """Reduction factor for the reverse step: sum over filled levels."""
    gauss = np.exp(-(lam - dG - ENERGY)**2 / (4 * lam * kT))
    return np.sum(expit(-ENERGY / kT) * gauss) * STEP / np.sqrt(4*np.pi*lam*kT)


def closed_factor(lam, dG, kT):
    a = (lam + dG) / (2 * lam)
    return (np.pi * kT / np.sin(np.pi * a) / np.sqrt(4*np.pi*lam*kT)
            * np.exp(-(lam + dG)**2 / (4 * lam * kT)))


def geometry(p):
    d = p["d0"] if p["d_charge"] is None else p["d_charge"]
    x = np.array([0.0, p["x_proton"], p["x_proton"] + d])
    sigma = np.array([p["a_hole"], p["a_proton"], p["a_proton"]]) / np.sqrt(np.pi)
    return x, sigma


PATTERN_E = np.array([1.0, 0.0, 0.0])     # hole appears on the molecule
PATTERN_P = np.array([0.0, -1.0, 1.0])    # proton charge moves


def reorganisation(p):
    """lam_E, lam_P, lam_EP from Gaussian charges and their metal images."""
    x, sigma = geometry(p)
    width = np.sqrt(2 * (sigma[:, None]**2 + sigma[None, :]**2))
    R = np.abs(x[:, None] - x[None, :])
    safe = np.where(R > 0, R, 1.0)
    direct = np.where(R > 0, erf(safe / width) / safe, 2/(np.sqrt(np.pi)*width))
    R_im = np.sqrt(R**2 + (2 * p["height"])**2)
    M = direct - erf(R_im / width) / R_im
    pref = 0.5 * COULOMB * (1 / p["eps_opt"] - 1 / p["eps_stat"])
    return (pref * PATTERN_E @ M @ PATTERN_E, pref * PATTERN_P @ M @ PATTERN_P,
            pref * PATTERN_E @ M @ PATTERN_P)


def proton_data(p):
    """Quantum energy (eV), squared length and distance variance (nm^2)."""
    hw = p["hw_H"] * np.sqrt(M_H / p["mass"])
    ell2 = sc.hbar**2 / (p["mass"] * hw * sc.e) * 1e18
    s2 = p["s2_factor"] * sc.k * p["T"] / p["k_R"] * 1e18
    return hw, ell2, s2


NODES, NODE_W = np.polynomial.hermite_e.hermegauss(60)
NODE_W = NODE_W / NODE_W.sum()
NU = np.arange(15)


def model(**changes):
    p = {**BASE, **changes}
    kT = KB * p["T"]
    lE, lP, lEP = reorganisation(p)
    lC = lE + lP + 2 * lEP + p["lam_in"]
    lE_tot = lE + p["lam_in"]
    hw, ell2, s2 = proton_data(p)
    g = (p["d0"] + np.sqrt(s2) * NODES)**2 / (2 * ell2)
    weights = np.array([np.sum(NODE_W * np.exp(-g + n*np.log(g) - gammaln(n+1)))
                        for n in NU])
    channels = np.array([w * electron_factor(lC, -p["eta"] + n * hw, kT)
                         for n, w in zip(NU, weights)])
    et = electron_factor(lE_tot, p["G_E"] - p["eta"], kT)
    pt = np.exp(-p["G_P"]/kT) * electron_factor(lE_tot, -p["G_P"]-p["eta"], kT)
    return dict(kT=kT, lE=lE, lP=lP, lEP=lEP, lC=lC, hw=hw, ell2=ell2, s2=s2,
                weights=weights, channels=channels, conc=channels.sum(),
                et=et, pt=pt, ratio=channels.sum() / (et + pt))


b = model()
kT, lE, lP, lEP, lC = (b[n] for n in ("kT", "lE", "lP", "lEP", "lC"))
G_E, G_P = BASE["G_E"], BASE["G_P"]

# --- Reorganisation energies from the field energy in the solvent half-space
x_c, sig = geometry(BASE)
h = BASE["height"]
t = np.arange(-50, 51) * 0.1
gx, wx = 0.3 + 0.3 * np.sinh(t), 0.03 * np.cosh(t)
ty = np.arange(0, 51) * 0.1
gy, wy = 0.3 * np.sinh(ty), 0.06 * np.cosh(ty)
wy[0] *= 0.5
leg, leg_w = np.polynomial.legendre.leggauss(80)
t_low, t_high = np.arcsinh(-h / 0.3), 5.0
tz = 0.5 * (t_high - t_low) * leg + 0.5 * (t_high + t_low)
gz = h + 0.3 * np.sinh(tz)
wz = 0.5 * (t_high - t_low) * leg_w * 0.3 * np.cosh(tz)
X, Y, Z = np.meshgrid(gx, gy, gz, indexing="ij")
volume = wx[:, None, None] * wy[None, :, None] * wz[None, None, :]


def gaussian_field(x0, z0, s):
    dx, dz = X - x0, Z - z0
    r = np.sqrt(dx**2 + Y**2 + dz**2) + 1e-9
    radial = (erf(r/(np.sqrt(2)*s))/r**2
              - np.sqrt(2/np.pi)*np.exp(-r**2/(2*s*s))/(s*r)) / r
    return np.array([radial * dx, radial * Y, radial * dz])


fields = [gaussian_field(x0, h, s) - gaussian_field(x0, -h, s)
          for x0, s in zip(x_c, sig)]
pekar = 1 / BASE["eps_opt"] - 1 / BASE["eps_stat"]
field_lams = []
for pattern in (PATTERN_E, PATTERN_P, PATTERN_E + PATTERN_P):
    D = sum(q * f for q, f in zip(pattern, fields))
    field_lams.append(COULOMB*pekar*np.sum(volume*np.sum(D**2, axis=0))/(8*np.pi))
assert np.allclose(field_lams, [lE, lP, lC], rtol=0.01)
assert lC < lE + lP
del fields, D, X, Y, Z, volume

# --- Crossing energies by constrained minimisation in two solvent coordinates
inverse = np.linalg.inv(np.array([[lE, lEP], [lEP, lP]]))


def reactant_surface(XE, XP):
    v = np.array([XE, XP])
    return 0.25 * v @ inverse @ v


cross_C = minimize_scalar(lambda XP: reactant_surface(-lC - XP, XP)).fun
assert abs(cross_C - lC / 4) < 1e-6
XE_cross = -(lC - lP - G_P)
cross_P = minimize_scalar(
    lambda XP: reactant_surface(XE_cross, XP) + XP + lP + G_P).fun
assert abs(cross_P - (lE + G_P)**2 / (4 * lE)) < 1e-6
XE_first = -(lE + G_E)
cross_E = minimize_scalar(lambda XP: reactant_surface(XE_first, XP)).fun
assert abs(cross_E - (lE + G_E)**2 / (4 * lE)) < 1e-6

# --- Detailed balance, particle-hole symmetry and the closed rate factor
assert np.isclose(electron_factor(lE, G_E, kT),
                  np.exp(-G_E / kT) * reverse_factor(lE, G_E, kT), rtol=1e-6)
assert np.isclose(b["pt"], electron_factor(lE, G_P, kT), rtol=1e-6)
cold = KB * 30.0
a_P = (lE + G_P) / (2 * lE)
moment = np.pi**2 * (1 + np.cos(np.pi*a_P)**2) / np.sin(np.pi*a_P)**2
deviation = 1 - electron_factor(lE, G_P, cold) / closed_factor(lE, G_P, cold)
assert abs(deviation / (moment * cold / (4 * lE)) - 1) < 0.12  # next order in kT

# --- Stepwise ceiling: first-passage rate for random proton-transfer speeds
k_unit = GAMMA / HBAR
ceiling = k_unit * (b["et"] + b["pt"])


def passage_rate(k_second_proton, k_first_proton):
    k1 = k_unit * b["et"]
    k1_back = k_unit * reverse_factor(lE, G_E, kT)
    kp_back = k_first_proton * np.exp(G_P / kT)
    k_et = k_unit * electron_factor(lE, -G_P, kT)
    A = np.array([[k1 + k_first_proton, -k1, -k_first_proton],
                  [-k1_back, k1_back + k_second_proton, 0.0],
                  [-kp_back, 0.0, kp_back + k_et]])
    scale = A.diagonal().copy()
    return 1 / np.linalg.solve(A / scale[:, None], 1 / scale)[0]


rng = np.random.default_rng(4)
for _ in range(200):
    trial = passage_rate(10**rng.uniform(6, 14), 10**rng.uniform(2, 12))
    assert trial <= ceiling * (1 + 1e-5)
assert passage_rate(1e14, 1e12) > 0.97 * ceiling

# --- Proton overlap from finite-difference states, averaged over distance
hw, ell2, s2 = b["hw"], b["ell2"], b["s2"]
dx = 0.0005
xg = np.arange(-240, 241) * dx
kin = hw * ell2 / (2 * dx**2)
_, vec = eigh_tridiagonal(2*kin + 0.5*hw*xg**2/ell2, -kin*np.ones(len(xg)-1),
                          select="i", select_range=(0, 0))
psi = vec[:, 0]
shifts = np.arange(-60, 221)
overlap2 = np.array([(psi[abs(j):] @ psi[:len(psi)-abs(j)])**2 for j in shifts])
prob = np.exp(-(shifts * dx - BASE["d0"])**2 / (2 * s2))
overlap_grid = np.sum(prob * overlap2) / prob.sum()
S2_mean = np.exp(-BASE["d0"]**2 / (2*(ell2 + s2))) / np.sqrt(1 + s2/ell2)
S2_rigid = np.exp(-BASE["d0"]**2 / (2 * ell2))
assert abs(overlap_grid / S2_mean - 1) < 0.01
assert abs(b["weights"][0] / S2_mean - 1) < 1e-6

# --- Decay of a level into a discretised metal while the proton well shifts:
#     the coupling acts on the electron only; the overlap must emerge by itself
n_b, n_lev, half_band, width_test, alpha = 12, 101, 0.10, 0.008, 1.0
levels = np.linspace(-half_band, half_band, n_lev)
V = np.sqrt(width_test * (levels[1] - levels[0]) / (2 * np.pi))
number = np.diag(np.arange(n_b, dtype=float))
lower = np.diag(np.sqrt(np.arange(1, n_b)), 1)
shifted = hw * (number - alpha * (lower + lower.T) + alpha**2 * np.eye(n_b))
H = np.zeros((n_b * (n_lev + 1),) * 2)
H[:n_b, :n_b] = hw * number
for j, e_level in enumerate(levels):
    sl = slice(n_b * (j + 1), n_b * (j + 2))
    H[sl, sl] = shifted + e_level * np.eye(n_b)
    H[:n_b, sl] = V * np.eye(n_b)
    H[sl, :n_b] = V * np.eye(n_b)
e_val, e_vec = eigh(H)
t1, t2 = 100.0, 400.0        # times divided by hbar, 1/eV
survive = [abs(np.sum(e_vec[0]**2 * np.exp(-1j * e_val * tt)))**2
           for tt in (t1, t2)]
decay = np.log(survive[0] / survive[1]) / (t2 - t1)
decay_over_width = decay / width_test
assert abs(decay_over_width / np.exp(-alpha**2) - 1) < 0.05  # finite band width

# --- Concerted rate against the summed stepwise ceilings, and where they are
#     equal; beyond that point the concerted path is no longer sure to win, but
#     slow proton steps can still leave it faster
assert b["ratio"] > 1
assert model(G_E=0.0, G_P=0.0)["ratio"] < 1
assert model(eta=1.0)["ratio"] < 1
G_crit = brentq(lambda G: np.log(model(G_E=G, G_P=G)["ratio"]), 0.0, 0.40)
d_crit = brentq(lambda d: np.log(model(d0=d)["ratio"]), 0.03, 0.08)
eta_crit = brentq(lambda v: np.log(model(eta=v)["ratio"]), 0.0, 1.0)
part_mid = np.log10(electron_factor(lE, 0, kT) / (b["et"] + b["pt"]))
part_lam = np.log10(electron_factor(lC, 0, kT) / electron_factor(lE, 0, kT))
part_vib = np.log10(b["conc"] / electron_factor(lC, 0, kT))
isotope = b["conc"] / model(mass=M_D)["conc"]

# --- Sizes of neglected effects
d_eff = BASE["d0"] * ell2 / (ell2 + s2)
well_top = hw * d_eff**2 / (8 * ell2) - hw / 2
mass_R = 40 * sc.atomic_mass
hW = HBAR * np.sqrt(BASE["k_R"] / mass_R)
quantum_s2 = hW / (2 * kT) / np.tanh(hW / (2 * kT))
field_MV_cm = 10.0
tilt = field_MV_cm * 1e8 * BASE["d0"] * 1e-9
tau_L = 0.5e-12

print(f"Temperature {BASE['T']:.2f} K, kT = {kT:.5f} eV")
print(f"Height above metal {h:.2f} nm; hole radius {BASE['a_hole']:.2f} nm; "
      f"proton-charge radius {BASE['a_proton']:.2f} nm")
print(f"Hole-to-proton distance {BASE['x_proton']:.2f} nm; "
      f"mean proton jump {BASE['d0']:.3f} nm")
print(f"Permittivities: optical {BASE['eps_opt']}, static {BASE['eps_stat']}")
print(f"Intermediates: G_E = {G_E:.2f} eV, G_P = {G_P:.2f} eV, "
      f"W = {-(G_E+G_P):.2f} eV")
print(f"Same in pK units: {G_E/(kT*np.log(10)):.1f} and "
      f"{G_P/(kT*np.log(10)):.1f}")
print(f"lam_E = {lE:.4f} eV, lam_P = {lP:.4f} eV, 2 lam_EP = {2*lEP:.4f} eV")
print(f"lam_C = {lC:.4f} eV")
print("Field-energy check lam_E, lam_P, lam_C: "
      + ", ".join(f"{v:.4f}" for v in field_lams) + " eV")
print(f"Crossing energies: concerted {cross_C:.4f}, electron-first {cross_E:.4f}, "
      f"proton-first {cross_P:.4f} eV")
print(f"Proton quantum {hw:.3f} eV; ell = {np.sqrt(ell2):.5f} nm")
print(f"Distance force constant {BASE['k_R']:.0f} N/m; spread s = "
      f"{np.sqrt(s2):.5f} nm")
print(f"S^2 at rigid distance = {S2_rigid:.3e}; averaged <S^2> = {S2_mean:.3e}")
print(f"<S^2> from finite-difference states = {overlap_grid:.3e}")
print(f"Decay test: rate/width = {decay_over_width:.4f}, "
      f"squared overlap = {np.exp(-alpha**2):.4f}")
print(f"F(lam_C,0) = {electron_factor(lC,0,kT):.3e}; "
      f"closed form {closed_factor(lC,0,kT):.3e}")
print(f"F(lam_E,G_E) = {b['et']:.3e}; closed form {closed_factor(lE,G_E,kT):.3e}")
print(f"F(lam_E,G_P) = {b['pt']:.3e}; closed form {closed_factor(lE,G_P,kT):.3e}")
print(f"Level width Gamma = {GAMMA*1e3:.2f} meV; Gamma/hbar = {k_unit:.3e} 1/s")
print(f"Concerted rate = {k_unit*b['conc']:.3e} 1/s")
print(f"Electron-first ceiling = {k_unit*b['et']:.3e} 1/s")
print(f"Proton-first ceiling = {k_unit*b['pt']:.3e} 1/s")
print(f"Concerted / summed stepwise ceilings = {b['ratio']:.2f}")
print(f"log10 ratio parts: intermediates {part_mid:+.3f}, reorganisation "
      f"{part_lam:+.3f}, vibronic {part_vib:+.3f}")
print(f"log10 ratio total = {np.log10(b['ratio']):+.3f}")
print(f"H/D ratio of the concerted rate from the reactant ground level = {isotope:.2f}")
for v in (0.2, 0.4, 0.6, 0.8):
    m = model(eta=v)
    print(f"eta {v:.1f} V: concerted {k_unit*m['conc']:.2e}, electron-first "
          f"{k_unit*m['et']:.2e}, proton-first {k_unit*m['pt']:.2e} 1/s")
print(f"Critical overpotential = {eta_crit:.3f} V")
print(f"Critical equal intermediate energy = {G_crit:.3f} eV")
print(f"Critical proton jump = {d_crit:.4f} nm")
print(f"Ratio with both intermediates at 0 eV = "
      f"{model(G_E=0.0, G_P=0.0)['ratio']:.2e}")
print("Neglected effects, as the changed concerted/stepwise ratio:")
print(f"  bath at 323.15 K: {model(T=323.15)['ratio']:.2f}")
print(f"  inner-shell reorganisation 0.20 eV in each electron step: "
      f"{model(lam_in=0.20)['ratio']:.2f}")
print(f"  complete ionic screening: {model(eps_stat=1e12)['ratio']:.2f}")
print(f"  field {field_MV_cm:.0f} MV/cm along the bond, eta re-zeroed to the shifted product, shift {tilt:.3f} eV: "
      f"{model(G_E=G_E+tilt, G_P=G_P-tilt)['ratio']:.2f}")
print(f"  quantum distance variance without vibrational energy exchange (40 u), s^2 factor {quantum_s2:.3f}: "
      f"{model(s2_factor=quantum_s2)['ratio']:.2f}")
print(f"  rigid distance: {model(s2_factor=1e-9)['ratio']:.2f}")
print(f"  charge displacement at compressed jump {d_eff:.4f} nm: "
      f"{model(d_charge=d_eff)['ratio']:.2f}")
print(f"Diabatic well crossing above zero-point level at that jump = "
      f"{well_top:.3f} eV")
print(f"First excited product level / ground channel = "
      f"{b['channels'][1]/b['channels'][0]:.2e}")
print(f"Gamma/kT = {GAMMA/kT:.4f}; Gamma tau/hbar = {GAMMA*tau_L/HBAR:.3f} "
      f"for solvent time {tau_L*1e12:.1f} ps")
print("success")
```

It prints:

```
Temperature 298.15 K, kT = 0.02569 eV
Height above metal 0.60 nm; hole radius 0.35 nm; proton-charge radius 0.20 nm
Hole-to-proton distance 0.35 nm; mean proton jump 0.040 nm
Permittivities: optical 1.8, static 78.0
Intermediates: G_E = 0.40 eV, G_P = 0.30 eV, W = -0.70 eV
Same in pK units: 6.8 and 5.1
lam_E = 0.7908 eV, lam_P = 0.0402 eV, 2 lam_EP = -0.1198 eV
lam_C = 0.7112 eV
Field-energy check lam_E, lam_P, lam_C: 0.7908, 0.0402, 0.7112 eV
Crossing energies: concerted 0.1778, electron-first 0.4483, proton-first 0.3762 eV
Proton quantum 0.350 eV; ell = 0.01089 nm
Distance force constant 80 N/m; spread s = 0.00717 nm
S^2 at rigid distance = 1.174e-03; averaged <S^2> = 7.556e-03
<S^2> from finite-difference states = 7.552e-03
Decay test: rate/width = 0.3699, squared overlap = 0.3679
F(lam_C,0) = 1.540e-04; closed form 1.663e-04
F(lam_E,G_E) = 5.103e-09; closed form 6.030e-09
F(lam_E,G_P) = 7.521e-08; closed form 8.456e-08
Level width Gamma = 0.10 meV; Gamma/hbar = 1.519e+11 1/s
Concerted rate = 1.769e+05 1/s
Electron-first ceiling = 7.752e+02 1/s
Proton-first ceiling = 1.143e+04 1/s
Concerted / summed stepwise ceilings = 14.50
log10 ratio parts: intermediates +2.926, reorganisation +0.356, vibronic -2.121
log10 ratio total = +1.161
H/D ratio of the concerted rate from the reactant ground level = 3.50
eta 0.2 V: concerted 5.43e+06, electron-first 1.37e+05, proton-first 1.03e+05 1/s
eta 0.4 V: concerted 6.68e+07, electron-first 1.03e+07, proton-first 4.26e+05 1/s
eta 0.6 V: concerted 3.66e+08, electron-first 3.28e+08, proton-first 9.05e+05 1/s
eta 0.8 V: concerted 1.14e+09, electron-first 4.48e+09, proton-first 1.20e+06 1/s
Critical overpotential = 0.613 V
Critical equal intermediate energy = 0.218 eV
Critical proton jump = 0.0503 nm
Ratio with both intermediates at 0 eV = 8.59e-03
Neglected effects, as the changed concerted/stepwise ratio:
  bath at 323.15 K: 8.75
  inner-shell reorganisation 0.20 eV in each electron step: 11.96
  complete ionic screening: 14.47
  field 10 MV/cm along the bond, eta re-zeroed to the shifted product, shift 0.040 eV: 5.55
  quantum distance variance without vibrational energy exchange (40 u), s^2 factor 1.065: 15.72
  rigid distance: 2.26
  charge displacement at compressed jump 0.0279 nm: 12.40
Diabatic well crossing above zero-point level at that jump = 0.112 eV
First excited product level / ground channel = 8.98e-04
Gamma/kT = 0.0039; Gamma tau/hbar = 0.076 for solvent time 0.5 ps
success
```
